# Bruno's relation between magnetic anisotropy energy and orbital-moment anisotropy: a program that tests the result

```python
"""Bruno's relation between magnetic anisotropy energy and orbital moment.

Result under test, to second order in the spin-orbit coupling xi * l.s :
  spin-conserving energy  E_cons(n) = (xi/4) * (<l_n>_up - <l_n>_dn)
  full majority (up) shell: E_cons(n1) - E_cons(n2) = -(xi/4)*(l(n1) - l(n2))
  spin-flip energy        E_flip(n) = -(xi^2/4) sum (|L|^2 - |n.L|^2) / gap
n: direction of the majority spin; l(n): orbital angular momentum along n in
units of hbar, equal to the orbital moment in Bohr magnetons counted positive
when parallel to the spin moment; L: orbital matrix elements between an
occupied and an empty level; gap: their energy difference. Energies in eV.
Arrays named X hold xi * l, with the site's own xi on each site.
"""
import numpy as np

# ---- orbital angular momentum in the real d basis -------------------------
# A d function is r^T Q r with Q symmetric and traceless; the operator
# -i (r x grad)_a turns Q into -i [G_a, Q], with (G_a)_bc = epsilon_abc.
G = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    G[a, b, c], G[a, c, b] = 1.0, -1.0


def sym(i, j):
    q = np.zeros((3, 3))
    q[i, j] = q[j, i] = 1.0
    return q


names = ["xy", "yz", "xz", "x2-y2", "z2"]
Q = [sym(0, 1), sym(1, 2), sym(0, 2),
     np.diag([1.0, -1.0, 0.0]), np.diag([-1.0, -1.0, 2.0])]
Q = [q / np.sqrt(np.trace(q @ q)) for q in Q]
L = np.array([[[-1j * np.trace(qi @ (g @ qj - qj @ g)) for qj in Q]
               for qi in Q] for g in G])
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
assert np.allclose(sum(m @ m for m in L), 6 * np.eye(5))
assert np.allclose(L.real, 0)

S = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
I2 = np.eye(2)


# ---- road one: diagonalization of the full spin-orbital Hamiltonian -------
def solve(h_up, h_dn, X, n, count, scale, part="full"):
    """Energy, and xi-weighted <l_n> of each spin, at coupling scale*X."""
    s_n = np.einsum("a,aij->ij", n, S)
    X_n = np.einsum("a,aij->ij", n, X)
    H0 = np.kron((h_up + h_dn) / 2, I2) + np.kron(h_up - h_dn, s_n)
    full = sum(np.kron(X[a], S[a]) for a in range(3))
    cons = np.kron(X_n, s_n)
    V = {"full": full, "cons": cons, "flip": full - cons}[part]
    e, v = np.linalg.eigh(H0 + scale * V)
    occ = v[:, :count]
    P = occ @ occ.conj().T
    l_up = np.trace(P @ np.kron(X_n, I2 / 2 + s_n)).real
    l_dn = np.trace(P @ np.kron(X_n, I2 / 2 - s_n)).real
    return np.array([e[:count].sum(), l_up, l_dn])


def second_order(f, d=0.1):
    c = [(f(t) + f(-t) - 2 * f(0.0)) / (2 * t * t) for t in (d, 2 * d)]
    return (4 * c[0] - c[1]) / 3


def slope(f, d=0.1):
    c = [(f(t) - f(-t)) / (2 * t) for t in (d, 2 * d)]
    return (4 * c[0] - c[1]) / 3


# ---- road two: the derived sums over occupied-empty pairs -----------------
def pair_sums(h_up, h_dn, n_up, n_dn, X, n):
    """Second-order energies: up-up, down-down, spin-flip."""
    eig = [np.linalg.eigh(h_up), np.linalg.eigh(h_dn)]
    filled = [n_up, n_dn]
    out = np.zeros(3)
    for so in (0, 1):
        for su in (0, 1):
            eo, vo = eig[so][0][:filled[so]], eig[so][1][:, :filled[so]]
            eu, vu = eig[su][0][filled[su]:], eig[su][1][:, filled[su]:]
            gap = eu[None, :] - eo[:, None]
            A = np.array([vo.T @ x @ vu for x in X])
            along = np.abs(np.einsum("a,aou->ou", n, A)) ** 2
            if so == su:
                out[so] -= 0.25 * np.sum(along / gap)
            else:
                total = np.sum(np.abs(A) ** 2, axis=0)
                out[2] -= 0.25 * np.sum((total - along) / gap)
    return out


ex, ez = np.array([1.0, 0, 0]), np.array([0, 0, 1.0])

# ---- test case: low-symmetry two-site cluster, both shells part filled ----
rng = np.random.default_rng(7)


def random_levels(filled):
    u = np.linalg.qr(rng.normal(size=(10, 10)))[0]
    e = np.concatenate([rng.uniform(-3, -1, filled),
                        rng.uniform(1, 3, 10 - filled)])
    return u @ np.diag(e) @ u.T


cl_up, cl_dn = random_levels(7), random_levels(4)
xi_sites = (0.05, 0.08)
X_cl = np.array([np.kron(np.diag(xi_sites), m) for m in L])
tilted = np.array([1.0, 2.0, -2.0]) / 3
cluster = {}
for label, n in (("x", ex), ("z", ez), ("tilted", tilted)):
    def run(t, part="full"):
        return solve(cl_up, cl_dn, X_cl, n, 11, t, part)
    e_uu, e_dd, e_fl = pair_sums(cl_up, cl_dn, 7, 4, X_cl, n)
    num = {p: second_order(lambda t: run(t, p)[0])
           for p in ("full", "cons", "flip")}
    assert np.isclose(num["cons"], e_uu + e_dd, rtol=1e-5)
    assert np.isclose(num["flip"], e_fl, rtol=1e-5)
    assert np.isclose(num["full"], num["cons"] + num["flip"], rtol=1e-5)
    # quenched orbital moment: no first-order energy
    assert abs(slope(lambda t: run(t)[0])) < 1e-7
    # moments from the full coupling, flips included
    l_up, l_dn = slope(lambda t: run(t)[1]), slope(lambda t: run(t)[2])
    resolved, naive = (l_up - l_dn) / 4, -(l_up + l_dn) / 4
    assert np.isclose(num["cons"], resolved, rtol=1e-5)
    assert abs(naive / num["cons"] - 1) > 0.05
    cluster[label] = (num["cons"], resolved, naive)

# ---- worked example: d6 model ion, majority shell full --------------------
level = {"xy": 0.0, "x2-y2": 0.5, "xz": 1.0, "yz": 1.0, "z2": 1.5}
h = np.diag([level[k] for k in names])
xi, exchange = 0.05, 3.0
X = xi * L


def ion(n, t, part="full", delta=exchange):
    return solve(h - delta * np.eye(5), h, X, n, 6, t, part)


def ion_sums(n, delta=exchange):
    return pair_sums(h - delta * np.eye(5), h, 5, 1, X, n)


res = {}
for label, n in (("z", ez), ("x", ex)):
    cons = second_order(lambda t: ion(n, t, "cons")[0])
    flip = second_order(lambda t: ion(n, t, "flip")[0])
    full = second_order(lambda t: ion(n, t)[0])
    l_up = slope(lambda t: ion(n, t)[1]) / xi
    l_dn = slope(lambda t: ion(n, t)[2]) / xi
    formula = ion_sums(n)
    assert abs(l_up) < 1e-6 and l_dn > 0
    assert np.isclose(cons, -xi / 4 * l_dn, rtol=1e-5)
    assert np.isclose(cons, formula[1], rtol=1e-5)
    assert np.isclose(flip, formula[2], rtol=1e-5)
    assert np.isclose(full, cons + flip, rtol=1e-5)
    strong = ion(n, 1.0)
    res[label] = dict(cons=cons, flip=flip, full=full, l=l_dn,
                      e_strong=strong[0], l_strong=(strong[1] + strong[2]) / xi)


def aniso(key):
    return res["z"][key] - res["x"][key]


bruno = -xi / 4 * aniso("l")
assert np.isclose(bruno, aniso("cons"), rtol=1e-5)
assert abs(aniso("e_strong") / aniso("full") - 1) < 0.15

# angular law of the complete second-order energy
theta = 0.6
n_theta = np.array([np.sin(theta), 0, np.cos(theta)])
e_theta = second_order(lambda t: ion(n_theta, t)[0])
law = res["z"]["full"] - aniso("full") * np.sin(theta) ** 2
assert np.isclose(e_theta, law, rtol=1e-5)


# closure estimate of the flip energy for large exchange splitting
def closure(n, delta):
    l_n = np.einsum("a,aij->ij", n, L)
    shape = np.diag(6 * np.eye(5) - l_n @ l_n).real
    return -xi ** 2 / (4 * delta) * shape[1:].sum()   # all but filled xy


big = 1.0e4
flip_big = ion_sums(ez, big)[2] - ion_sums(ex, big)[2]
assert np.isclose(flip_big, closure(ez, big) - closure(ex, big), rtol=1e-3)
closure_aniso = closure(ez, exchange) - closure(ex, exchange)

scan = []
for delta in (3.0, 6.0, 12.0, 24.0):
    e = [second_order(lambda t: ion(n, t, "full", delta)[0]) for n in (ez, ex)]
    scan.append((delta, e[0] - e[1], (e[0] - e[1]) / bruno))
deviation = [abs(s[2] - 1) for s in scan]
assert all(p > q for p, q in zip(deviation, deviation[1:]))
assert deviation[-1] < 0.05

# ---- output ----------------------------------------------------------------
print("MODEL d6 ION, majority shell full, minority electron in xy")
for k in level:
    print(f"level {k:6s} = {level[k]:.2f} eV")
print(f"exchange splitting = {exchange:.2f} eV, xi = {xi:.3f} eV")
i = names.index
print(f"|<xy|l_z|x2-y2>|^2 = {abs(L[2][i('xy'), i('x2-y2')])**2:.3f}")
print(f"|<xy|l_x|xz>|^2    = {abs(L[0][i('xy'), i('xz')])**2:.3f}")
for k in ("z", "x"):
    r = res[k]
    print(f"n={k}: pair sum S_dn = {r['l']/xi:.4f} 1/eV")
    print(f"n={k}: first-order orbital moment = {r['l']:.4f} mu_B")
    print(f"n={k}: spin-conserving energy = {1e3*r['cons']:.4f} meV")
    print(f"n={k}: spin-flip energy = {1e3*r['flip']:.4f} meV")
    print(f"n={k}: orbital moment at full xi = {r['l_strong']:.4f} mu_B")
print("Anisotropies, E(z) - E(x):")
print(f"orbital moment difference = {aniso('l'):.4f} mu_B")
print(f"Bruno, -(xi/4) * difference = {1e3*bruno:.4f} meV")
print(f"spin-conserving, diagonalized = {1e3*aniso('cons'):.4f} meV")
print(f"spin-flip part = {1e3*aniso('flip'):.4f} meV")
print(f"spin-flip, closure estimate = {1e3*closure_aniso:.4f} meV")
print(f"complete second order = {1e3*aniso('full'):.4f} meV")
print(f"diagonalization at full xi = {1e3*aniso('e_strong'):.4f} meV")
print("Exchange scan, complete second-order anisotropy:")
for delta, value, ratio in scan:
    print(f"splitting {delta:5.1f} eV: {1e3*value:.4f} meV,"
          f" ratio to Bruno {ratio:.4f}")
print("TWO-SITE CLUSTER, 7 up and 4 down electrons in 10+10 levels")
print(f"xi on the sites = {xi_sites[0]:.3f}, {xi_sites[1]:.3f} eV")
for k in ("z", "x"):
    c = [1e3 * v for v in cluster[k]]
    print(f"n={k}: spin-conserving energy = {c[0]:.4f} meV")
    print(f"n={k}: from spin-resolved moments = {c[1]:.4f} meV")
    print(f"n={k}: from xi-weighted total moments = {c[2]:.4f} meV")
print("success")
```

Printed output:

```
MODEL d6 ION, majority shell full, minority electron in xy
level xy     = 0.00 eV
level x2-y2  = 0.50 eV
level xz     = 1.00 eV
level yz     = 1.00 eV
level z2     = 1.50 eV
exchange splitting = 3.00 eV, xi = 0.050 eV
|<xy|l_z|x2-y2>|^2 = 4.000
|<xy|l_x|xz>|^2    = 1.000
n=z: pair sum S_dn = 8.0000 1/eV
n=z: first-order orbital moment = 0.4000 mu_B
n=z: spin-conserving energy = -5.0000 meV
n=z: spin-flip energy = -3.7411 meV
n=z: orbital moment at full xi = 0.3893 mu_B
n=x: pair sum S_dn = 1.0000 1/eV
n=x: first-order orbital moment = 0.0500 mu_B
n=x: spin-conserving energy = -0.6250 meV
n=x: spin-flip energy = -3.0015 meV
n=x: orbital moment at full xi = 0.0505 mu_B
Anisotropies, E(z) - E(x):
orbital moment difference = 0.3500 mu_B
Bruno, -(xi/4) * difference = -4.3750 meV
spin-conserving, diagonalized = -4.3750 meV
spin-flip part = -0.7396 meV
spin-flip, closure estimate = -0.6250 meV
complete second order = -5.1146 meV
diagonalization at full xi = -4.9781 meV
Exchange scan, complete second-order anisotropy:
splitting   3.0 eV: -5.1146 meV, ratio to Bruno 1.1690
splitting   6.0 eV: -4.7105 meV, ratio to Bruno 1.0767
splitting  12.0 eV: -4.5363 meV, ratio to Bruno 1.0369
splitting  24.0 eV: -4.4543 meV, ratio to Bruno 1.0181
TWO-SITE CLUSTER, 7 up and 4 down electrons in 10+10 levels
xi on the sites = 0.050, 0.080 eV
n=z: spin-conserving energy = -2.5726 meV
n=z: from spin-resolved moments = -2.5726 meV
n=z: from xi-weighted total moments = -0.8727 meV
n=x: spin-conserving energy = -2.8694 meV
n=x: from spin-resolved moments = -2.8694 meV
n=x: from xi-weighted total moments = 0.4099 meV
success
```
